# Water and H2 limits on the hydrogen chemical potential in ZnO: a program that tests the result

```python
# Result under test: with ZnO present, the highest hydrogen chemical potential is
#   mu_H_max = min(0, (w - mu_O)/2),  for  h <= mu_O <= 0,
# so that H2 replaces water as the limiting phase at mu_O = w, provided h < w.
# Symbols: mu_X = chemical potential per atom, measured from Zn metal, O2/2, H2/2;
#   h = formation energy of ZnO, w = formation energy of a water molecule
#   (0 K, zero-point energy included). Energies in eV unless a name says otherwise.
# At temperature T, g_X is the thermal part of the ideal-gas free energy per molecule.
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog, minimize_scalar

h_oxide = -3.6          # rough typical value for ZnO
w_water = -2.5          # rough typical value for gaseous water
h_peroxide = -1.3       # rough value for gaseous H2O2
water_binding = 0.5     # rough binding of a water molecule in ice or in Zn(OH)2
temperature = 600.0     # K
pressure = 1.0e5        # Pa
optical_quantum = 0.05  # rough energy of the three extra vibrations of ZnO per formula


def mu_h_max(mu_o, w=w_water):
    return min(0.0, (w - mu_o) / 2)


# ---------- phase equilibrium from energy minimization ----------
def phase_list(h=h_oxide, o2_energy=0.0, with_hydroxide=False):
    """Rows: number of Zn, O, H atoms and energy of one formula unit."""
    rows = [(1, 0, 0, 0.0), (0, 2, 0, o2_energy), (0, 0, 2, 0.0),
            (1, 1, 0, h), (0, 1, 2, w_water), (0, 2, 2, h_peroxide)]
    if with_hydroxide:
        rows.append((1, 2, 2, h + w_water - water_binding))
    return np.array(rows, float)


def closed_energy(atoms, phases):
    res = linprog(phases[:, 3], A_eq=phases[:, :3].T, b_eq=atoms, method="highs")
    assert res.status == 0
    return res.fun


def closed_potentials(atoms, phases, step=0.01):
    atoms = np.array(atoms, float)
    return np.array([(closed_energy(atoms + step * e, phases)
                      - closed_energy(atoms - step * e, phases)) / (2 * step)
                     for e in np.eye(3)])


def open_potentials(mu_o, phases, step=0.01):
    """mu_Zn and mu_H of a box with 1 Zn, 1 H and an oxygen reservoir."""
    cost = phases[:, 3] - mu_o * phases[:, 1]

    def energy(n_zn, n_h):
        res = linprog(cost, A_eq=phases[:, [0, 2]].T, b_eq=[n_zn, n_h],
                      method="highs")
        assert res.status == 0
        return res.fun
    mu_zn = (energy(1 + step, 1) - energy(1 - step, 1)) / (2 * step)
    mu_h = (energy(1, 1 + step) - energy(1, 1 - step)) / (2 * step)
    return mu_zn, mu_h


base = phase_list()
mu_grid = np.sort(np.append(np.linspace(0, h_oxide, 13), w_water))[::-1]
for mu_o in mu_grid:
    mu_zn, mu_h = open_potentials(mu_o, base)
    assert abs(mu_zn - (h_oxide - mu_o)) < 1e-6
    assert abs(mu_h - mu_h_max(mu_o)) < 1e-6
# below the window the oxide is lost and zinc metal takes over
assert abs(open_potentials(h_oxide - 0.1, base)[0]) < 1e-6

# three-phase boxes: ZnO+H2O+O2, ZnO+H2O+H2, Zn+ZnO+H2 (atoms: Zn, O, H)
o_rich = closed_potentials([1, 4, 2], base)
kink = closed_potentials([1, 2, 4], base)
zn_rich = closed_potentials([2, 1, 2], base)
assert np.allclose(o_rich, [h_oxide, 0, w_water / 2], atol=1e-6)
assert np.allclose(kink, [h_oxide - w_water, w_water, 0], atol=1e-6)
assert np.allclose(zn_rich, [0, h_oxide, 0], atol=1e-6)

# an oxide bound more weakly than water is reduced by H2 and shows no kink
weak_h = -1.6
weak = phase_list(h=weak_h)
assert abs(closed_energy([1, 1, 2], weak) - w_water) < 1e-6
assert abs(closed_energy([1, 1, 2], base) - h_oxide) < 1e-6
weak_end = open_potentials(weak_h, weak)[1]
assert weak_end < -0.1 and abs(weak_end - (w_water - weak_h) / 2) < 1e-6

# a shifted O2 energy moves the O-rich end only
o_shift = -0.4
shifted = phase_list(o2_energy=2 * o_shift)
assert np.allclose(closed_potentials([1, 2, 4], shifted), kink, atol=1e-6)
assert np.allclose(closed_potentials([2, 1, 2], shifted), zn_rich, atol=1e-6)
assert abs(closed_potentials([1, 4, 2], shifted)[2] - (w_water - o_shift) / 2) < 1e-6

# a stable hydroxide gives a parallel line: box ZnO + Zn(OH)2 + H2
kink_bound = closed_potentials([2, 3, 4], phase_list(with_hydroxide=True))
assert np.allclose(kink_bound[1:], [w_water - water_binding, 0], atol=1e-6)

# change of impurity formation energies from the O-rich to the Zn-rich end
change_interstitial = -(zn_rich[2] - o_rich[2])
change_on_o_site = (zn_rich[1] - o_rich[1]) - (zn_rich[2] - o_rich[2])
assert abs(change_interstitial - w_water / 2) < 1e-6
assert abs(change_on_o_site - (h_oxide + w_water / 2)) < 1e-6

# ---------- ideal gases at temperature ----------
k_si, k_ev = const.k, const.k / const.e
mass_h, mass_o = 1.008, 15.999
half_angle = np.radians(105.0) / 2
oh = 0.96
# atoms (mass in u, position in angstrom), symmetry number, quanta (eV), spin factor
gases = {
    "H2": ([(mass_h, (0, 0, 0)), (mass_h, (0, 0, 0.74))], 2, [0.52], 1),
    "O2": ([(mass_o, (0, 0, 0)), (mass_o, (0, 0, 1.2))], 2, [0.20], 3),
    "H2O": ([(mass_o, (0, 0, 0)),
             (mass_h, (oh * np.sin(half_angle), 0, oh * np.cos(half_angle))),
             (mass_h, (-oh * np.sin(half_angle), 0, oh * np.cos(half_angle)))],
            2, [0.20, 0.45, 0.47], 1)}


def inertia_moments(atoms):
    m = np.array([a[0] for a in atoms]) * const.atomic_mass
    r = np.array([a[1] for a in atoms], float) * const.angstrom
    r = r - m @ r / m.sum()
    tensor = sum(mi * (ri @ ri * np.eye(3) - np.outer(ri, ri))
                 for mi, ri in zip(m, r))
    return np.linalg.eigvalsh(tensor)


def thermal_wavelength(mass_kg, t):
    return const.h / np.sqrt(2 * np.pi * mass_kg * k_si * t)


def classical_rotor(name, t):
    atoms, sigma = gases[name][:2]
    x = 2 * inertia_moments(atoms) * k_si * t / const.hbar**2
    if len(atoms) == 2:
        return x[2] / sigma
    return np.sqrt(np.pi * np.prod(x)) / sigma


def gas_g(name, t, p=pressure):
    atoms, _, quanta, spin = gases[name]
    mass = sum(a[0] for a in atoms) * const.atomic_mass
    q_trans = k_si * t / p / thermal_wavelength(mass, t)**3
    ln_vib = -sum(np.log1p(-np.exp(-e / (k_ev * t))) for e in quanta)
    return -k_ev * t * (np.log(q_trans * classical_rotor(name, t) * spin) + ln_vib)


kt = k_ev * temperature
# translation: explicit sum over levels of a one-dimensional box
box = 5e-9
m_h2 = 2 * mass_h * const.atomic_mass
n = np.arange(1, 3000)
level_sum = np.exp(-const.h**2 * n**2 / (8 * m_h2 * box**2 * k_si * temperature)).sum()
assert abs(level_sum / (box / thermal_wavelength(m_h2, temperature) - 0.5) - 1) < 1e-6

# rotation of H2: explicit levels with ortho and para weights
b_h2 = const.hbar**2 / (2 * inertia_moments(gases["H2"][0])[2])
j = np.arange(0, 60)
weights = np.where(j % 2 == 0, 0.25, 0.75) * (2 * j + 1)
q_h2 = (weights * np.exp(-b_h2 * j * (j + 1) / (k_si * temperature))).sum()
rotor_error_h2 = kt * np.log(q_h2 / classical_rotor("H2", temperature))
assert abs(rotor_error_h2) < 5e-3   # classical limit: error of order B/3

# rotation of H2O: levels of the asymmetric top by diagonalization
a_rot, b_rot, c_rot = const.hbar**2 / (2 * inertia_moments(gases["H2O"][0]))
q_w = 0.0
for jj in range(46):
    kk = np.arange(-jj, jj + 1)
    ham = np.diag((b_rot + c_rot) / 2 * (jj * (jj + 1) - kk**2) + a_rot * kk**2)
    if jj > 0:
        k0 = kk[:-2]
        off = (b_rot - c_rot) / 4 * np.sqrt(
            (jj * (jj + 1.0) - k0 * (k0 + 1)) * (jj * (jj + 1.0) - (k0 + 1) * (k0 + 2)))
        ham = ham + np.diag(off, 2) + np.diag(off, -2)
    levels = np.linalg.eigvalsh(ham / (k_si * temperature))
    q_w += (2 * jj + 1) * np.exp(-levels).sum() / 2
rotor_error_w = kt * np.log(q_w / classical_rotor("H2O", temperature))
assert abs(rotor_error_w) < 2e-3    # classical limit again

g_h2, g_o2, g_w = (gas_g(x, temperature) for x in ("H2", "O2", "H2O"))
kink_hot = w_water + g_w - g_h2


def mu_h_mixture(mu_o):
    """H2 and H2O share the total pressure."""
    return -kt / 2 * np.logaddexp(-g_h2 / kt, -(w_water + g_w - mu_o) / kt)


for mu_o in kink_hot + np.array([-0.15, -0.05, 0.0, 0.05, 0.15]):
    def gibbs_per_molecule(x):
        return (x * (w_water + g_w - mu_o) + (1 - x) * g_h2
                + kt * (x * np.log(x) + (1 - x) * np.log(1 - x)))
    best = minimize_scalar(gibbs_per_molecule, bounds=(1e-9, 1 - 1e-9),
                           method="bounded", options={"xatol": 1e-10})
    assert abs(best.fun / 2 - mu_h_mixture(mu_o)) < 1e-6
rounding = min(g_h2, w_water + g_w - kink_hot) / 2 - mu_h_mixture(kink_hot)
assert abs(rounding - kt * np.log(2) / 2) < 1e-9

# partial-pressure law: let hot steam dissociate by minimizing its Gibbs energy
t_hot = 3000.0
kt_hot = k_ev * t_hot
gh, go, gw = (gas_g(x, t_hot) for x in ("H2", "O2", "H2O"))


def steam_gibbs(xi):
    amounts = np.array([1 - xi, xi, xi / 2])
    energies = np.array([w_water + gw, gh, go])
    return amounts @ (energies + kt_hot * np.log(amounts / amounts.sum()))


xi = minimize_scalar(steam_gibbs, bounds=(1e-6, 0.999), method="bounded",
                     options={"xatol": 1e-10}).x
mu_o_steam = 0.5 * (go + kt_hot * np.log((xi / 2) / (1 + xi / 2)))
assert abs(mu_o_steam - (w_water + gw - gh + kt_hot * np.log((1 - xi) / xi))) < 1e-4

# ends of the window at temperature
o_end_hot = g_o2 / 2
solid_shift = 3 * kt * np.log1p(-np.exp(-optical_quantum / kt))
zn_end_hot = h_oxide + solid_shift
assert zn_end_hot < kink_hot < o_end_hot
mu_h_o_end = (w_water + g_w - o_end_hot) / 2
wrong_excess = g_h2 / 2 - mu_h_o_end
log10_p_o2 = 2 * (kink_hot - g_o2 / 2) / kt / np.log(10)
assert wrong_excess > 0 and log10_p_o2 < 0


# ---------- output ----------
def clean(x):
    return round(float(x), 9) + 0.0


print(f"Input: formation energy of ZnO (rough)      {h_oxide:.1f} eV")
print(f"Input: formation energy of H2O gas (rough)  {w_water:.1f} eV")
print(f"Input: formation energy of H2O2 (rough)     {h_peroxide:.1f} eV")
print("Maximum mu_H, O-rich (top) to Zn-rich (bottom), in eV")
print(f" mu_O   mu_Zn   mu_H  limit  plot: left {w_water/2:.2f}, right 0")
for mu_o in mu_grid:
    value = mu_h_max(mu_o)
    label = ("both" if abs(mu_o - w_water) < 1e-9
             else "H2O" if mu_o > w_water else "H2")
    column = int(round(20 * (1 - value / (w_water / 2))))
    print(f"{clean(mu_o):5.2f}  {clean(h_oxide - mu_o):5.2f}  {clean(value):6.3f}"
          f"  {label:5s} |" + " " * column + "*" + " " * (20 - column) + "|")
print(f"Kink from energy minimization: mu_O         {clean(kink[1]):.3f} eV")
print(f"Kink from energy minimization: mu_Zn        {clean(kink[0]):.3f} eV")
print(f"Width of the H2-limited stretch             {kink[1]-zn_rich[1]:.3f} eV")
print(f"Share of the window limited by H2           "
      f"{100*(kink[1]-zn_rich[1])/(-h_oxide):.1f} %")
print("Change of formation energy, O-rich to Zn-rich:")
print(f"  interstitial H                            {change_interstitial:.3f} eV")
print(f"  H on an O site                            {change_on_o_site:.3f} eV")
print(f"Weak model oxide: formation energy          {weak_h:.1f} eV")
print(f"  its mu_H at the metal-rich end            {weak_end:.3f} eV")
print(f"Input: binding in ice or hydroxide (rough)  {water_binding:.1f} eV")
print(f"  kink with that binding: mu_O              {kink_bound[1]:.3f} eV")
print(f"  O-rich mu_H with that binding             "
      f"{mu_h_max(0.0, w_water-water_binding):.3f} eV")
print(f"Temperature, pressure                       {temperature:.0f} K, "
      f"{pressure/1e5:.0f} bar")
print(f"  kT                                        {kt:.4f} eV")
print(f"  thermal free energy g of H2               {g_h2:.3f} eV")
print(f"  thermal free energy g of O2               {g_o2:.3f} eV")
print(f"  thermal free energy g of H2O              {g_w:.3f} eV")
print(f"  classical-rotor error, H2 and H2O         {1e3*rotor_error_h2:.2f}, "
      f"{1e3*rotor_error_w:.2f} meV")
print(f"  O-rich end: mu_O                          {o_end_hot:.3f} eV")
print(f"  O-rich end: mu_H (water limit)            {mu_h_o_end:.3f} eV")
print(f"  kink: mu_O                                {kink_hot:.3f} eV")
print(f"  shift of the kink by heat                 {kink_hot-w_water:.3f} eV")
print(f"  H2 limit: mu_H                            {g_h2/2:.3f} eV")
print(f"  Zn-rich end: mu_O (rough solid term)      {zn_end_hot:.3f} eV")
print(f"  lowering of mu_H at the rounded kink      {1e3*rounding:.1f} meV")
print(f"  mu_O per decade of p_H2O/p_H2             {kt*np.log(10):.3f} eV")
print(f"  log10 of O2 pressure in bar at the kink   {log10_p_o2:.1f}")
print(f"  O-rich mu_H error if H2 limit is used     {wrong_excess:.3f} eV")
print(f"  resulting factor in H concentration       {np.exp(wrong_excess/kt):.1e}")
print("no test failed")
```

Running it gives:

```
Input: formation energy of ZnO (rough)      -3.6 eV
Input: formation energy of H2O gas (rough)  -2.5 eV
Input: formation energy of H2O2 (rough)     -1.3 eV
Maximum mu_H, O-rich (top) to Zn-rich (bottom), in eV
 mu_O   mu_Zn   mu_H  limit  plot: left -1.25, right 0
 0.00  -3.60  -1.250  H2O   |*                    |
-0.30  -3.30  -1.100  H2O   |  *                  |
-0.60  -3.00  -0.950  H2O   |     *               |
-0.90  -2.70  -0.800  H2O   |       *             |
-1.20  -2.40  -0.650  H2O   |          *          |
-1.50  -2.10  -0.500  H2O   |            *        |
-1.80  -1.80  -0.350  H2O   |              *      |
-2.10  -1.50  -0.200  H2O   |                 *   |
-2.40  -1.20  -0.050  H2O   |                   * |
-2.50  -1.10   0.000  both  |                    *|
-2.70  -0.90   0.000  H2    |                    *|
-3.00  -0.60   0.000  H2    |                    *|
-3.30  -0.30   0.000  H2    |                    *|
-3.60   0.00   0.000  H2    |                    *|
Kink from energy minimization: mu_O         -2.500 eV
Kink from energy minimization: mu_Zn        -1.100 eV
Width of the H2-limited stretch             1.100 eV
Share of the window limited by H2           30.6 %
Change of formation energy, O-rich to Zn-rich:
  interstitial H                            -1.250 eV
  H on an O site                            -4.850 eV
Weak model oxide: formation energy          -1.6 eV
  its mu_H at the metal-rich end            -0.450 eV
Input: binding in ice or hydroxide (rough)  0.5 eV
  kink with that binding: mu_O              -3.000 eV
  O-rich mu_H with that binding             -1.500 eV
Temperature, pressure                       600 K, 1 bar
  kT                                        0.0517 eV
  thermal free energy g of H2               -0.756 eV
  thermal free energy g of O2               -1.221 eV
  thermal free energy g of H2O              -1.112 eV
  classical-rotor error, H2 and H2O         2.54, 0.39 meV
  O-rich end: mu_O                          -0.611 eV
  O-rich end: mu_H (water limit)            -1.501 eV
  kink: mu_O                                -2.856 eV
  shift of the kink by heat                 -0.356 eV
  H2 limit: mu_H                            -0.378 eV
  Zn-rich end: mu_O (rough solid term)      -3.674 eV
  lowering of mu_H at the rounded kink      17.9 meV
  mu_O per decade of p_H2O/p_H2             0.119 eV
  log10 of O2 pressure in bar at the kink   -37.7
  O-rich mu_H error if H2 limit is used     1.123 eV
  resulting factor in H concentration       2.7e+09
no test failed
```
